# Overlaps of Bogoliubov vacua with their sign: the Pfaffian formula and a Parlett–Reid implementation

A code that projects a Bogoliubov–de Gennes ground state onto good particle number needs the overlap $f(\varphi)=\langle\Phi|e^{i\varphi\hat N}|\Phi\rangle$ on a grid of angles, and the implementer must decide how to evaluate it. Onishi's formula gives $f^2$ as a determinant, so one of two roots must be chosen at every angle. Robledo's formula gives $f$ itself as a Pfaffian. For the four-site chain treated below, on a grid of 16 angles, the principal root gives the empty state a probability $0.437$ instead of $0.0876$ and the filled state a probability $-0.101$, while the Pfaffian reproduces the exact values.

## Conventions and the Thouless form

There are $N$ fermion modes $c_k$ with bare vacuum $|0\rangle$. The quasiparticles are
$$\beta_k=\sum_l\left(U^*_{lk}c_l+V^*_{lk}c^\dagger_l\right),\qquad W=\begin{pmatrix}U&V^*\\V&U^*\end{pmatrix}.$$
Fermion anticommutators for the $\beta_k$ make $W$ unitary, which gives $U^\dagger U+V^\dagger V=1$ and $V^TU+U^TV=0$. The state annihilated by all $\beta_k$ is unique up to a factor, so $(U,V)$ do not fix its phase, and the sign of a single overlap means something only within a phase convention. Here the convention is $\langle0|\Phi\rangle>0$. The phase cancels from $\langle\Phi|\hat R|\Phi\rangle$ for an operator $\hat R$, and from closed products such as $\langle\Phi_0|\Phi_1\rangle\langle\Phi_1|\Phi_2\rangle\langle\Phi_2|\Phi_0\rangle$; there the sign is physical.

Assume $\det U\neq0$ and set $M=(VU^{-1})^*$. Multiplying $V^TU=-U^TV$ by $(U^T)^{-1}$ on the left and $U^{-1}$ on the right gives $(VU^{-1})^T=-VU^{-1}$, so $M^T=-M$. Define
$$|M\rangle=e^Z|0\rangle,\qquad Z=\tfrac12\sum_{kl}M_{kl}c^\dagger_kc^\dagger_l .$$
From $[c_l,c^\dagger_kc^\dagger_m]=\delta_{lk}c^\dagger_m-\delta_{lm}c^\dagger_k$ and antisymmetry, $[c_l,Z]=\sum_mM_{lm}c^\dagger_m$. This commutes with $Z$, so $c_le^Z|0\rangle=\sum_mM_{lm}c^\dagger_me^Z|0\rangle$ and
$$\beta_k|M\rangle=\sum_m\left(U^\dagger M+V^\dagger\right)_{km}c^\dagger_m|M\rangle .$$
Since $M=-M^T=-(U^\dagger)^{-1}V^\dagger$, the bracket vanishes. Hence $|M\rangle$ is the vacuum, scaled to $\langle0|M\rangle=1$.

## Pfaffians

For an antisymmetric $n\times n$ matrix $A$, $\operatorname{pf}A$ is the sum over all ways of pairing the indices, $(i_1j_1)(i_2j_2)\cdots$ with $i_r<j_r$, of $A_{i_1j_1}A_{i_2j_2}\cdots$ times the sign of the permutation $i_1j_1i_2j_2\cdots$. It is $1$ for $n=0$ and $0$ for odd $n$. Let $e_k$ be anticommuting symbols with $e_k^2=0$. The pairs $e_ke_l$ commute with each other and square to zero, so $\exp(\tfrac12\sum A_{kl}e_ke_l)=\prod_{k<l}(1+A_{kl}e_ke_l)$. Expanding the product selects sets of disjoint pairs, and sorting the symbols into ascending order yields the permutation sign:
$$\exp\Big(\tfrac12\sum_{kl}A_{kl}e_ke_l\Big)=\sum_S\operatorname{pf}(A_S)\,e_S, \tag{1}$$
where $S$ runs over index subsets, $A_S$ is the submatrix and $e_S$ the ascending product.

For any matrix $B$, $\tfrac12\sum(BAB^T)_{kl}e_ke_l=\tfrac12\sum A_{ij}e'_ie'_j$ with $e'_i=\sum_kB_{ki}e_k$, and $e'_1\cdots e'_n=\det B\;e_1\cdots e_n$. The terms of degree $n$ in (1) give
$$\operatorname{pf}(BAB^T)=\det B\,\operatorname{pf}A. \tag{2}$$
Exchanging two rows and the same two columns ($\det B=-1$) flips the sign.

The elimination step follows from (2). Write the first two rows as $(0,a,x^T)$ and $(-a,0,y^T)$, the remaining block as $C$, and let $a\ne0$ and $\tau=x/a$. Subtract $\tau_i$ times row 2 from each later row $i$, and $\tau_i$ times column 2 from column $i$. This $B$ is unit lower triangular, $\det B=1$. Row 1 becomes $(0,a,0)$. The row operation changes $C_{ij}$ by $-\tau_iy_j$, and the column operation by $-A_{i2}\tau_j=+y_i\tau_j$. Only pairings that contain $(12)$ now contribute, so
$$\operatorname{pf}A=a\,\operatorname{pf}C',\qquad C'=C+y\tau^T-\tau y^T. \tag{3}$$
Expanding the determinant of the reduced matrix along row 1 and then along column 1 gives $(-a)(-a)\det C'$. If $a=0$, an exchange brings a nonzero element into its place and leaves $\det A$ and $(\operatorname{pf}A)^2$ unchanged; if the whole row is zero, both vanish. Induction on even $n$ gives $(\operatorname{pf}A)^2=\det A$.

## The overlap

The $c_k^\dagger$ obey the algebra of the $e_k$, so (1) gives $|M\rangle=\sum_S\operatorname{pf}(M_S)\,c^\dagger_S|0\rangle$. The states $c_S^\dagger|0\rangle$ are orthonormal, hence
$$\langle M_0|M_1\rangle=\sum_S\operatorname{pf}(B_S)\operatorname{pf}(A_S),\qquad A=M_1,\quad B=M_0^*. \tag{4}$$
This sum of $2^{N-1}$ terms is one Pfaffian of size $2N$. Take symbols $e_1\dots e_N,f_1\dots f_N$ and the matrix
$$\mathcal M=\begin{pmatrix}A&-1\\1&-B\end{pmatrix}.$$
Its form is $\tfrac12\sum A_{kl}e_ke_l-\sum_ie_if_i-\tfrac12\sum B_{kl}f_kf_l$, because the two off-diagonal blocks give $\tfrac12(-e_if_i+f_ie_i)=-e_if_i$. The three parts commute, so the exponential is the product of
$$\sum_S\operatorname{pf}(A_S)e_S,\qquad\prod_i(1-e_if_i),\qquad\sum_{S'}(-1)^{|S'|/2}\operatorname{pf}(B_{S'})f_{S'} ,$$
where $\operatorname{pf}(-B_{S'})=(-1)^{|S'|/2}\operatorname{pf}(B_{S'})$ was used. A term of degree $2N$ holds every symbol once. The middle factor supplies $e_i$ and $f_i$ together, for the indices missing from $S$ and equally from $S'$, so $S'=S$. Let $|S|=2p$. There are three signs.

1. The factor $-B$ gives $(-1)^p$, and the middle factor gives $(-1)^{N-2p}=(-1)^N$.
2. Interleaving $s$ symbols $e$ with $s$ symbols $f$ takes $(s-1)+\dots+1=s(s-1)/2$ transpositions. For $s=2p$, $e_Sf_S=(-1)^{p(2p-1)}\prod_{i\in S}e_if_i=(-1)^p\prod_{i\in S}e_if_i$, which cancels the $(-1)^p$ above.
3. The same count with $s=N$ gives $\prod_ie_if_i=(-1)^{N(N-1)/2}e_1\cdots e_Nf_1\cdots f_N$.

The remaining sign, $(-1)^{N+N(N-1)/2}$, does not depend on $S$, and comparison with (4) gives Robledo's formula,
$$\langle M_0|M_1\rangle=s_N\operatorname{pf}\begin{pmatrix}M_1&-1\\1&-M_0^*\end{pmatrix},\qquad s_N=(-1)^{N(N+1)/2}. \tag{5}$$
For $N=1,\dots,8$ the signs are $-,-,+,+,-,-,+,+$. For $N=2$ write $M_i=m_iJ$ with $J_{12}=-J_{21}=1$. Then $\operatorname{pf}\mathcal M=\mathcal M_{12}\mathcal M_{34}-\mathcal M_{13}\mathcal M_{24}+\mathcal M_{14}\mathcal M_{23}=-m_1m_0^*-1$, and $s_2=-1$ gives $1+m_0^*m_1$, as for the states $(1+m_ic_1^\dagger c_2^\dagger)|0\rangle$.

## Onishi's formula and what it loses

Square (5). Multiply $\mathcal M$ on the right by $\begin{pmatrix}1&B\\0&1\end{pmatrix}$, of unit determinant, to get $\begin{pmatrix}A&AB-1\\1&0\end{pmatrix}$. Exchanging the column blocks takes $N$ column swaps and leaves a block triangular matrix, so $\det\mathcal M=(-1)^N\det(AB-1)=\det(1-M_1M_0^*)$. Transposing, $(M_1M_0^*)^T=M_0^\dagger M_1^T=-M_0^\dagger M_1$, hence
$$\langle M_0|M_1\rangle^2=\det(1+M_0^\dagger M_1). \tag{6}$$
With $M^*=VU^{-1}$,
$$(1+M_0^\dagger M_1)^*=1+(U_0^\dagger)^{-1}V_0^\dagger V_1U_1^{-1}=(U_0^\dagger)^{-1}\left(U_0^\dagger U_1+V_0^\dagger V_1\right)U_1^{-1}.$$
For equal states the bracket is $1$, so $\langle M|M\rangle^2=|\det U|^{-2}$, and positivity picks $\langle M|M\rangle=1/|\det U|$. The normalised state is $|\Phi\rangle=|\det U|^{1/2}|M\rangle$, the normalised overlap is (5) times $\sqrt{|\det U_0||\det U_1|}$, and its modulus is $|\det(U_0^\dagger U_1+V_0^\dagger V_1)|^{1/2}$, Onishi's result.

No function of the determinant can restore the sign. For $N=2$ and $m_0=1$, the values $m_1=0.5$ and $m_1=-2.5$ both give the determinant $2.25$, while the overlaps are $1.5$ and $-1.5$. The principal root has non-negative real part, so it is right when $\operatorname{Re}\langle M_0|M_1\rangle>0$ and wrong when the real part is negative.

Following a path from a point of known sign and choosing the root nearest the previous value works when the steps of the overlap are small against its modulus. It fails where a step straddles a simple zero. On a real path the true values on either side are $+\delta_1$ and $-\delta_2$ with $\delta_1,\delta_2>0$; the candidates are $\pm\delta_2$ and the nearer one is $+\delta_2$, however small the step. On a complex path the same happens once the step is so small that, apart from the change of sign, the phase of the overlap turns by less than $\pi/2$. In the numerical check, the path $M_1=-sM_0$ with a real $M_0$ and $N=4$ crosses one zero at $s=0.8276$; at $s=70.90$ the overlap is $-42.08$ and the tracked root is $+42.08$.

The sign is lost in the determinant, not in the matrix $M_0^\dagger M_1$. By (4), $g(s)=\langle M_0|sM_1\rangle$ is a polynomial with $g(0)=1$, and by (6) $g(s)^2=\prod_\lambda(1+s\lambda)$ over the eigenvalues $\lambda$ of $M_0^\dagger M_1$. The roots of a squared polynomial have even multiplicity, so the nonzero $\lambda$ come in equal pairs, and $g(0)=1$ fixes
$$g(s)=\prod{}'(1+s\lambda), \tag{7}$$
with one factor per pair. This is the Neergård–Wüst method. For a general pair of vacua it requires the spectrum of a non-Hermitian matrix and a rule for matching computed eigenvalues into pairs; the Pfaffian requires neither. For number projection with the bare vacuum as reference, where $M_1$ is a multiple of $M_0$, only the spectrum of the Hermitian matrix $M^\dagger M$ is needed, and (7) becomes the closed product (8) below.

## Singular $U$

If $Ux=0$ for a vector $x\ne0$, then $\sum_kx_k^*\beta_k=\sum_l(Vx)^*_lc^\dagger_l$ is a pure creation operator $a^\dagger$, normalisable to $\{a,a^\dagger\}=1$, with $a^\dagger|\Phi\rangle=0$. Then $\langle0|\Phi\rangle=\langle0|(aa^\dagger+a^\dagger a)|\Phi\rangle=0$, since $\langle0|a^\dagger=0$. Together with the Thouless form this shows that $\det U\neq0$ exactly when $\langle0|\Phi\rangle\ne0$. Formula (5) therefore fails as written for every state of odd number parity and for even states with a fully occupied level.

The cure is another reference. Choose a subset $S$ and set $d_l=c_l^\dagger$ for $l\in S$, $d_l=c_l$ otherwise. The vacuum of the $d_l$ is $c_S^\dagger|0\rangle$, and in $\beta_k$ the rows $l\in S$ of $U$ and $V$ trade places. All results hold for the new $(U,V)$, with the phase convention referred to the new vacuum. If two states have a nonzero overlap, some occupation state has nonzero amplitude in both, so a suitable $S$ exists. In a closed product each state must carry the same phase in both overlaps it enters, which is ensured by using one $S$ for all states. For three or more states such a common $S$ need not exist even when every overlap is nonzero: for $N=3$ the vacua $(1+c_1^\dagger c_2^\dagger)|0\rangle$, $c_1^\dagger(c_2^\dagger+c_3^\dagger)|0\rangle$ and $(1+c_1^\dagger c_3^\dagger)|0\rangle$ have normalised pairwise overlaps $\tfrac12$, but no occupation state appears in all three. The parity of $|S|$ is read from $\det W$. For invertible $U$,
$$W=\begin{pmatrix}1&M\\M^*&1\end{pmatrix}\begin{pmatrix}U&0\\0&U^*\end{pmatrix},\qquad\det W=\det(1+M^\dagger M)\,|\det U|^2=1,$$
using $-M^*=M^\dagger$, and each exchanged row is a row swap of $W$. Hence $\det W=(-1)^{|S|}$, the number parity.

## The algorithm

The Parlett–Reid reduction applies the elimination step to every column in turn, with a symmetric exchange before each, and ends with $PAP^T=LTL^T$: $P$ a permutation, $L$ unit lower triangular, $T$ antisymmetric tridiagonal. In $T$ index 1 can pair only with 2, then 3 only with 4, so by (2) $\operatorname{pf}A=\det P\;T_{12}T_{34}\cdots$. By (3) the row $y$ plays no part after the update, so for the Pfaffian alone every second column can be skipped.

```
function pf_log(A):               # A antisymmetric, n x n, overwritten
    if n is odd: return (0, -inf)
    phase = 1;  logabs = 0
    for k = 1, 3, ..., n-1:
        p = index j > k of largest |A[k,j]|
        if p != k+1:
            swap rows k+1,p;  swap columns k+1,p;  phase = -phase
        a = A[k,k+1]
        if a == 0: return (0, -inf)      # row k is zero
        phase *= a/|a|;  logabs += log|a|
        tau = A[k,k+2:n]/a;  y = A[k+1,k+2:n]
        A[k+2:n,k+2:n] += y tau^T - tau y^T
    return (phase, logabs)

function overlap(U0,V0,U1,V1,S):  # normalised
    exchange rows S of U and V in both states
    Mi = conj(Vi inv(Ui))
    (ph,lg) = pf_log([[M1,-1],[1,-conj(M0)]])
    return s_N * ph * exp(lg + (log|det U0| + log|det U1|)/2)
```

The transposes carry no complex conjugation. Phase and logarithm are kept apart because $\langle M|M\rangle=1/|\det U|$ grows exponentially with the number of well-occupied pairs, while the normalised overlap is at most 1 in modulus.

Cost, by counting. A trailing block of size $m$ takes $2m^2$ multiplications, and $m=n-2,n-4,\dots$ gives $\sum2m^2\approx n^3/3$ at leading order, or $n^3/6$ if only one triangle is updated. With $n=2N$ this is $8N^3/3$ or $4N^3/3$. The determinant (6) takes $N^3$ for the product and $N^3/3$ for an LU factorisation, again $4N^3/3$.

Stability. Pivoting gives $|\tau_i|\le1$. If $\alpha$ is the largest modulus in the current block, $|C'_{ij}|\le|C_{ij}|+|y_i||\tau_j|+|\tau_i||y_j|\le3\alpha$, so elements grow by at most 3 per step and $3^{n/2-1}$ overall. These are bounds; in the elimination at $\varphi=\pi/2$ of the example below the largest step growth is $1.679$. Without pivoting, a small $a$ among elements of order 1 makes $C'$ of order $1/a$, with rounding errors of order $\epsilon/a$ for unit roundoff $\epsilon$. The update is the form $(y\cdot e)(\tau\cdot e)$, whose square vanishes, so by (1) it enters $\operatorname{pf}C'$ only linearly: the products of order $1/a^2$ cancel and $a\operatorname{pf}C'$ is of order 1. For $n=6$ an error $\epsilon/a$ in one entry multiplies another entry of order $1/a$ and the prefactor $a$, leaving a relative error of order $\epsilon/a$. A $6\times6$ test with $A_{12}=10^{-13}$ gave errors, relative to the exact rational value, of $5.5\times10^{-4}$ unpivoted and $3.3\times10^{-16}$ pivoted.

Failure modes. A nearly singular $U$ makes $M$ large and passes the condition number of $U$ into its error; choosing $S$ to raise $|\det U|$, which is the squared amplitude of the reference state, is a heuristic remedy. The routine assumes antisymmetry, so a computed $M$ should be replaced by $(M-M^T)/2$. An overlap smaller than the accumulated rounding error has no reliable phase. States with different $\det W$ have zero overlap and should be caught beforehand.

The numerical check asserts (5) with its sign against explicit Fock-space states for $N=1$ to $6$ (worst relative error $3.6\times10^{-15}$), against a known pair product hidden by a random unitary at $N=120$ ($3.4\times10^{-14}$), and for closed products of both parities at $N=5$.

## Number projection

Since $e^{i\varphi\hat N}c_k^\dagger e^{-i\varphi\hat N}=e^{i\varphi}c^\dagger_k$ and $\hat N|0\rangle=0$, the rotated state has $M_1=e^{2i\varphi}M$, and $f(\varphi)=|\det U|\,\langle M|e^{2i\varphi}M\rangle$. (With $S$ not empty, $d_l^\dagger$ acquires $e^{-i\varphi}$ for $l\in S$ and the reference a factor $e^{i\varphi|S|}$; $M_1$ is then no longer a multiple of $M$.) The rest of this section takes $S$ empty and so even number parity; for odd parity $f(\pi)=-1$, and $f$ is $e^{i\varphi}$ times a polynomial in $e^{2i\varphi}$. Apply (7) with $s=e^{2i\varphi}$. From $(M^\dagger M)^*=(U^\dagger)^{-1}(1-U^\dagger U)U^{-1}=(UU^\dagger)^{-1}-1$, the eigenvalues are $\lambda=1/u^2-1=v^2/u^2$, where $u^2$ is an eigenvalue of $U^\dagger U$ and $v^2=1-u^2$ one of $V^\dagger V$. Inverting the transformation, $c_k=\sum_j(U_{kj}\beta_j+V^*_{kj}\beta_j^\dagger)$, gives $\langle c_l^\dagger c_k\rangle=(V^*V^T)_{kl}$, which has the same eigenvalues, so the $v^2$ are occupations. The condition $f(0)=1$ gives $|\det U|=\prod'u^2$ and
$$f(\varphi)=\prod{}'\left(u^2+v^2e^{2i\varphi}\right). \tag{8}$$
As $\varphi$ runs over $[0,\pi]$ each factor traces a circle of centre $u^2$ and radius $v^2$, which encloses the origin when $v^2>\tfrac12$. The winding number of $f$ is the number of such pairs, and any nonzero winding takes $f$ through the left half-plane, where the principal root is wrong. A single pair with $v^2=\tfrac12$ puts a simple zero at $\varphi=\pi/2$, and tracking fails when a small step straddles it; two such pairs give a double zero, across which $f$ does not change sign.

With $P(n)$ the probability of $n$ particles, $f=\sum_{p=0}^{N/2}P(2p)e^{2ip\varphi}$. On the grid $\varphi_l=\pi l/L$, $l=0,\dots,L-1$, the sum $\frac1L\sum_le^{2\pi i(p'-p)l/L}$ is 1 for $p'\equiv p \pmod L$ and 0 otherwise, so
$$P(2p)=\frac1L\sum_lf(\varphi_l)\,e^{-2ip\varphi_l}\qquad\text{exactly for }L>N/2 .$$

## Worked example

Take the mean-field Hamiltonian $H=\sum h_{kl}c_k^\dagger c_l+\tfrac12\sum(\Delta_{kl}c^\dagger_kc^\dagger_l+\text{h.c.})$ with $\Delta^T=-\Delta$. The commutators $[H,c_l^\dagger]=\sum_k(h_{kl}c_k^\dagger-\Delta^*_{kl}c_k)$ and $[H,c_l]=\sum_k(\Delta_{kl}c_k^\dagger-h^*_{kl}c_k)$ turn $[H,\beta^\dagger]=E\beta^\dagger$ into the eigenproblem of $\begin{pmatrix}h&\Delta\\-\Delta^*&-h^*\end{pmatrix}$; the columns $(U;V)$ are the eigenvectors with $E>0$. Then $H=E_0+\sum E\,\beta^\dagger\beta$. Averaging both sides over all Fock states, where each mode is half filled and pair terms vanish, gives $\tfrac12\operatorname{Tr}h=E_0+\tfrac12\sum E$.

The model is an open chain of 4 spinful sites, $N=8$, with round parameters. The spin block of $h$ from site $j$ to $j+1$ is $-t+i\lambda_{so}\sigma_y$ with $t=1.0$ eV and $\lambda_{so}=0.3$ eV; the on-site block is $-\mu+b\,\sigma_z$ with $\mu=-1.0$ eV and $b=0.2$ eV; the on-site block of $\Delta$ is $0.6$ eV times $J$. The quasiparticle energies run from $0.5390$ to $2.9363$ eV, so the ground state is non-degenerate, with $E_0=-2.1237$ eV $=-0.07804$ hartree. The pair occupations are $v^2=0.87917,\ 0.24351,\ 0.03010,\ 0.01199$, and
$$|\det U|=0.12083\times0.75649\times0.96990\times0.98801=0.0876 ,$$
so the parity is even and $S$ can be empty. One pair has $v^2>\tfrac12$ and the computed winding number is 1. On a grid of step $0.005\pi$, $\operatorname{Re}f<0$ from $\varphi=0.220\pi$ to $0.780\pi$.

At $\varphi=\pi/2$, $M_1=-M$ is real. The $16\times16$ elimination makes 3 exchanges, and the pivots multiply to
$$(-1.0000)(1.1137)(-1.0066)(-0.9930)(-0.8561)(2.6425)(-1.6308)(-0.9919)=4.0736 .$$
Hence $\operatorname{pf}=(-1)^3\times4.0736$, and with $s_8=+1$, $f=-4.0736\times0.087595=-0.3568$. Formula (8) gives the product of $1-2v^2$, $(-0.75834)(0.51298)(0.93980)(0.97602)=-0.3568$, and the 256-dimensional Fock-space ground state gives the same. The determinant is $16.594=4.0736^2$, whose principal root leads to $+0.3568$.

On the grid $L=16$ the root has the wrong sign at the 9 angles $l=4,\dots,12$.

| $n$ | $P(n)$, Pfaffian and Fock space | principal root |
|---|---|---|
| 0 | 0.087595 | 0.437180 |
| 2 | 0.669305 | 0.119504 |
| 4 | 0.233916 | 0.408045 |
| 6 | 0.009107 | 0.213183 |
| 8 | 0.000077 | −0.101207 |

The correct $P(0)$ equals $|\langle0|\Phi\rangle|^2=|\det U|$, and $2(0.669305)+4(0.233916)+6(0.009107)+8(0.000077)=2.3295$ is the mean particle number $2\sum v^2$. The root column sums to $1.0767$. All $L$ discrete harmonics of any grid function sum to its value at $\varphi=0$, here 1, so the harmonics $p=5,\dots,15$, which no state of this system can carry, hold $1-1.0767=-0.0767$. For a state of even parity and $L>N$, weight in the harmonics $p>N/2$ is a reliable alarm for sign errors in a projection code. Suppose grid values $g=\pm f$ with $g(0)=1$ had no such weight. Then $g$ and $f$ would both be polynomials in $z=e^{2i\varphi}$ of degree at most $N/2$, and $g^2-f^2$, of degree at most $N$, would vanish at $L>N$ points and so identically, which leaves only $g=f$. On smaller grids the alarm can be blind. At $L=N/2+1$ no such harmonics exist, and at $L=N=8$ the filled state has $f(\varphi_l)=(-1)^l$, for which the principal root is 1 at every angle and describes the empty state. The program also asserts that $L=5$ is exact and that $L=4$, which folds $p=4$ onto $p=0$, is not.

The last case is free of any convention. Conjugation with $e^{i\theta\hat N/2}$ sends $\Delta$ and $M$ to $e^{i\theta}\Delta$ and $e^{i\theta}M$, so ground states with gap phases $\theta_i,\theta_j$ have overlap $f\big((\theta_j-\theta_i)/2\big)$. For the phases $0,2\pi/3,4\pi/3$ the closed product is $f(\pi/3)^2f(-2\pi/3)=f(\pi/3)^3$, since $f$ has period $\pi$. With $f(\pi/3)=-0.35495+0.37712\,i$, the modulus is $\sqrt{0.12599+0.14222}=0.5179$ and the phase $\pi-\arctan(0.37712/0.35495)=2.326$ rad. The product has modulus $0.5179^3=0.1389$ and phase $3\times2.326-2\pi=0.695$ rad. Exact ground states multiplied by random phases give this value. The principal root is wrong in all three factors, and the product comes out with phase $-2.447$ rad, off by $\pi$.

## Computed values

```
6x6 test, A12 = 1e-13: rel. error pivoted 3.3e-16, unpivoted 5.5e-04
Pfaffian vs Fock space, N = 1..6: worst rel. error 3.6e-15
s_N for N = 1..8: [-1, -1, 1, 1, -1, -1, 1, 1]
N = 2, m0 = 1, m1 = 0.5: det 2.2500, overlap 1.5000
N = 2, m0 = 1, m1 = -2.5: det 2.2500, overlap -1.5000
path M1 = -s M0, N = 4, zero at s = 0.8276, end s = 70.8982
  end overlap: exact -42.08325, tracked root 42.08325
N = 120 rotated BCS: worst rel. error 3.4e-14, principal root wrong at 4 of 8 angles
chain: 4 sites, N = 8; t 1.0 eV, spin-orbit 0.3 eV, mu -1.0 eV, gap 0.6 eV, Zeeman 0.2 eV
quasiparticle energies (eV): 0.5390 0.7040 0.8722 1.0995 1.6111 1.8904 2.5948 2.9363
E0 = -2.12367 eV = -0.078043 hartree
pair occupations v^2: 0.87917 0.24351 0.03010 0.01199
|det U| = 0.087595, <M|M> = 11.41621, mean N = 2.32953
winding of f on [0,pi]: 1; Re f < 0 for phi/pi in 0.220..0.780 (step 0.005)
phi = pi/2 pivots: -1.0000 1.1137 -1.0066 -0.9930 -0.8561 2.6425 -1.6308 -0.9919
  swaps 3, max step growth 1.679, pf -4.07358
  det(1+M0^+M1) = 16.5940
  f: Pfaffian -0.356824, Fock -0.356824, root 0.356824
phi/pi = 0.1250: Pfaffian 0.55435+0.71363j, root 0.55435+0.71363j
phi/pi = 0.2500: Pfaffian -0.14624+0.66020j, root 0.14624-0.66020j
phi/pi = 0.3333: Pfaffian -0.35495+0.37712j, root 0.35495-0.37712j
number projection, L = 16 angles, root has wrong sign at 9
  P(0): Pfaffian 0.087595, Fock 0.087595, root 0.437180
  P(2): Pfaffian 0.669305, Fock 0.669305, root 0.119504
  P(4): Pfaffian 0.233916, Fock 0.233916, root 0.408045
  P(6): Pfaffian 0.009107, Fock 0.009107, root 0.213183
  P(8): Pfaffian 0.000077, Fock 0.000077, root -0.101207
  sum: Pfaffian 1.000000, root 1.076705
closed product, gap phases 0, 2pi/3, 4pi/3:
  Pfaffian: 0.106726+0.088903j, modulus 0.138904, phase 0.69454 rad
  Fock: 0.106726+0.088903j, modulus 0.138904, phase 0.69454 rad
  root: -0.106726-0.088903j, modulus 0.138904, phase -2.44705 rad
```
